# Opposite-sign spin-orbit coupling of t2 d states in tetrahedral valence bands: a numerical check

```python
"""
Result under test: in a tetrahedral crystal at k = 0 the cation t2 d orbitals carry
the angular momentum -l (l = p-shell matrices), so a mixed anion-p / cation-d state has
    Delta = E(Gamma8) - E(Gamma7) = (3/2) (w_p zeta_p - w_d zeta_d)   to first order.
Symbols: eps_p, eps_t, eps_e  levels of anion p, cation t2 and cation e orbitals (eV)
         V                    p-t2 coupling at k = 0 (eV)
         zeta_p, zeta_d       spin-orbit constants in zeta L.s, hbar = 1 (eV)
         w_p, w_d             p and d weights of the upper mixed state without spin-orbit
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq

# ---------- angular momentum matrices from the differential operator ----------
x, y, z = sp.symbols("x y z", real=True)
coords = (x, y, z)
p_poly = [sp.sqrt(3) * c for c in coords]
d_poly = [sp.sqrt(15) * f for f in (
    y * z, z * x, x * y, (x**2 - y**2) / 2,
    (2 * z**2 - x**2 - y**2) / (2 * sp.sqrt(3)))]

mu, w_mu = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
MU, PHI = np.meshgrid(mu, phi, indexing="ij")
SIN = np.sqrt(1 - MU**2)
sphere = (SIN * np.cos(PHI), SIN * np.sin(PHI), MU)
sphere_weight = np.repeat(w_mu[:, None] / 2, 16, axis=1) / 16


def evaluate(poly, points):
    return sp.lambdify(coords, poly, "numpy")(*points) * np.ones_like(points[0])


def angular_momentum(polys):
    """Matrices <a| -i (r x grad)_k |b> by quadrature on the unit sphere."""
    values = [evaluate(f, sphere) for f in polys]
    matrices = []
    for k in range(3):
        i, j = (k + 1) % 3, (k + 2) % 3
        m = np.zeros((len(polys), len(polys)), complex)
        for b, f in enumerate(polys):
            g = coords[i] * sp.diff(f, coords[j]) - coords[j] * sp.diff(f, coords[i])
            gv = evaluate(g, sphere)
            for a, fv in enumerate(values):
                m[a, b] = -1j * np.sum(sphere_weight * fv * gv)
        matrices.append(m)
    return matrices


L_p = angular_momentum(p_poly)
L_d = angular_momentum(d_poly)
L_t2 = [m[:3, :3] for m in L_d]
for k in range(3):
    assert np.allclose(L_t2[k], -L_p[k], atol=1e-12)
    assert np.allclose(L_d[k][3:, 3:], 0, atol=1e-12)      # e orbitals: quenched
# the sign is independent of phases: it appears in the commutator
comm = L_t2[0] @ L_t2[1] - L_t2[1] @ L_t2[0]
assert np.allclose(comm, -1j * L_t2[2], atol=1e-12)

spin = [np.array(m, complex) / 2 for m in
        ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]


def dot_spin(L):
    return sum(np.kron(a, s) for a, s in zip(L, spin))


LS_p, LS_d, LS_t2 = dot_spin(L_p), dot_spin(L_d), dot_spin(L_t2)
eig_p, eig_t2 = np.linalg.eigvalsh(LS_p), np.linalg.eigvalsh(LS_t2)
assert np.allclose(eig_p, [-1, -1, .5, .5, .5, .5])
assert np.allclose(eig_t2, [-.5, -.5, -.5, -.5, 1, 1])

# ---------- j-dependent pseudopotential channels as average plus L.s ----------
for l, LS in ((1, LS_p), (2, LS_d)):
    v_plus, v_minus = 1.3, 0.4
    J = [np.kron(a, np.eye(2)) + np.kron(np.eye(2 * l + 1), s)
         for a, s in zip(L_p if l == 1 else L_d, spin)]
    j2, U = np.linalg.eigh(sum(m @ m for m in J))
    channel = np.where(j2 > l * (l + 1), v_plus, v_minus)
    direct = (U * channel) @ U.conj().T
    average = ((l + 1) * v_plus + l * v_minus) / (2 * l + 1)
    v_so = 2 * (v_plus - v_minus) / (2 * l + 1)
    assert np.allclose(direct, average * np.eye(len(j2)) + v_so * LS)

# ---------- p-d coupling geometry from explicit Gaussian overlap integrals ----------
t_gh, w_gh = np.polynomial.hermite.hermgauss(6)


def pd_overlap(R, a=0.8, b=0.5):
    """d Gaussians at the origin with p Gaussians at R; quadrature is exact here."""
    R = np.asarray(R, float)
    centre, c = b * R / (a + b), a + b
    T = np.meshgrid(t_gh, t_gh, t_gh, indexing="ij")
    W = np.einsum("i,j,k->ijk", w_gh, w_gh, w_gh) / c**1.5
    r = [T[k] / np.sqrt(c) + centre[k] for k in range(3)]
    shifted = [r[k] - R[k] for k in range(3)]
    pre = np.exp(-a * b / c * (R @ R))
    return pre * np.array([[np.sum(W * evaluate(f, r) * evaluate(g, shifted))
                            for g in p_poly] for f in d_poly])


bond = 2.0
axial = pd_overlap([0, 0, bond])
sigma, pi_ = axial[4, 2], axial[1, 0]
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
octa = np.vstack([np.eye(3), -np.eye(3)])
sum_tetra = sum(pd_overlap(bond * n) for n in tetra)
sum_octa = sum(pd_overlap(bond * n) for n in octa)
V_geometry = 4 / 3 * sigma - 8 / (3 * np.sqrt(3)) * pi_
assert abs(V_geometry) > 1e-3
assert np.allclose(sum_tetra[:3], V_geometry * np.eye(3), atol=1e-10)
assert np.allclose(sum_tetra[3:], 0, atol=1e-10)
assert np.allclose(sum_octa, 0, atol=1e-10)

# ---------- full 16-state Hamiltonian: p, t2, e, each with spin ----------
# symmetry label: +1/2 on Gamma8 and -1 on Gamma7
label = np.zeros((16, 16), complex)
label[:6, :6] = LS_p
label[6:12, 6:12] = LS_p
label[12:, 12:] = 0.5 * np.eye(4)
label_value, label_vec = np.linalg.eigh(label)
U8, U7 = label_vec[:, label_value > 0], label_vec[:, label_value < 0]


def hamiltonian(eps_p, eps_t, eps_e, V, zeta_p, zeta_d, d_operator=LS_d):
    orb = np.diag([eps_p] * 3 + [eps_t] * 3 + [eps_e] * 2).astype(complex)
    orb[:3, 3:6] = orb[3:6, :3] = V * np.eye(3)
    H = np.kron(orb, np.eye(2))
    H[:6, :6] += zeta_p * LS_p
    H[6:, 6:] += zeta_d * d_operator
    return H


def top_levels(*args, **kw):
    H = hamiltonian(*args, **kw)
    assert np.allclose(H @ label, label @ H, atol=1e-11)
    e8 = np.linalg.eigvalsh(U8.conj().T @ H @ U8)
    e7 = np.linalg.eigvalsh(U7.conj().T @ H @ U7)
    assert np.ptp(e8[-4:]) < 1e-10 and np.ptp(e7[-2:]) < 1e-10
    return e8[-1], e7[-1]


def splitting(*args, **kw):
    e8, e7 = top_levels(*args, **kw)
    return e8 - e7


def perturbation(eps_p, eps_t, eps_e, V, zeta_p, zeta_d):
    D = eps_p - eps_t
    gap = np.sqrt(D**2 + 4 * V**2)
    w_d = (1 - D / gap) / 2
    w_p = 1 - w_d
    E_up = (eps_p + eps_t + gap) / 2
    first = 1.5 * (w_p * zeta_p - w_d * zeta_d)
    from_e = 1.5 * w_d * zeta_d**2 / (E_up - eps_e)
    from_lower = -0.75 * w_p * w_d * (zeta_p + zeta_d)**2 / gap
    return w_d, E_up, first, from_e, from_lower


cases = {"A": (0.0, -5.0, -5.0, 2.0, 0.02, 0.10),
         "B": (0.0, -5.0, -5.0, 3.5, 0.02, 0.10),
         "C": (0.0, 1.0, 1.0, 1.0, 0.06, 0.10)}
full = {}
for name, par in cases.items():
    full[name] = splitting(*par)
    errors = []
    for scale in (0.04, 0.02):          # a third-order remainder must fall by 8
        q = par[:4] + (scale * par[4], scale * par[5])
        errors.append(splitting(*q) - sum(perturbation(*q)[2:]))
    assert 7.5 < errors[0] / errors[1] < 8.5
    # exact elimination of the d orbitals, tested on the full eigenvalues
    ep, et, ee, V, zp, zd = par
    E8, E7 = top_levels(*par)
    assert abs(ep + zp/2 + V**2/(E8 - et + zd/2 - 1.5*zd**2/(E8 - ee)) - E8) < 1e-9
    assert abs(ep - zp + V**2 / (E7 - et - zd) - E7) < 1e-9
    # leading effective p-only constant times the p weight gives the first-order law
    w_d, E_up, first = perturbation(*par)[:3]
    assert abs(1.5*(1 - w_d)*(zp - zd*V**2/(E_up - et)**2) - first) < 1e-12
frozen = {name: 1.5 * par[4] for name, par in cases.items()}
assert 0 < full["A"] < frozen["A"]
assert full["B"] < 0 and full["C"] < 0

# ---------- each cause switched off in the inverted case B ----------
B = cases["B"]
no_zeta_d = splitting(*B[:5], 0.0)
no_mixing = splitting(*B[:3], 0.0, *B[4:])
same_sign = np.zeros((10, 10), complex)
same_sign[:6, :6] = LS_p                 # hypothetical t2 shell with +l
wrong_sign = splitting(*B, d_operator=same_sign)
assert no_zeta_d > 0 and no_mixing > 0 and wrong_sign > 0

# ---------- coupling at which the splitting changes sign ----------
zp, zd, D = B[4], B[5], B[0] - B[1]
V_star = D * np.sqrt(zp * zd) / (zd - zp)


def threshold(scale):
    return brentq(lambda v: splitting(*B[:3], v, scale*zp, scale*zd), 1.0, 5.0)


V_full = threshold(1.0)
assert abs(threshold(0.01) - V_star) < 1e-3
assert abs(V_full / V_star - 1) < 0.02   # remainder of relative order zeta_d/gap
# d below p with zeta_d < zeta_p: no inversion at any coupling tried
assert all(splitting(0, -5, -5, v, 0.10, 0.05) > 0 for v in np.linspace(0, 50, 60))
# d above p with zeta_d > zeta_p, weak spin-orbit: always inverted
assert all(splitting(0, 1, 1, v, 6e-4, 1e-3) < 0 for v in np.linspace(0.3, 20, 60))

# ---------- wurtzite: quasi-cubic level order ----------
Jz = np.kron(L_p[2], np.eye(2)) + np.kron(np.eye(3), spin[2])
jz2, UJ = np.linalg.eigh(Jz @ Jz)
U_9, U_7 = UJ[:, jz2 > 1], UJ[:, jz2 < 1]


def wurtzite(delta_cr, delta_so):
    H = delta_cr * np.kron(L_p[2] @ L_p[2], np.eye(2)) + 2 / 3 * delta_so * LS_p
    e9 = np.linalg.eigvalsh(U_9.conj().T @ H @ U_9)[0]
    e7 = np.linalg.eigvalsh(U_7.conj().T @ H @ U_7)
    return e9, e7[-1], e7[0]


delta_cr = 0.04
for so in (full["B"], full["A"]):
    e9, e7_up, e7_low = wurtzite(delta_cr, so)
    assert abs((e9 - e7_up) * (e9 - e7_low) - 2 / 3 * delta_cr * so) < 1e-12
    assert (e7_up > e9 > e7_low) if so < 0 else (e9 > e7_up)
wz_B, wz_A = wurtzite(delta_cr, full["B"]), wurtzite(delta_cr, full["A"])

# ---------- output ----------
print("L.s eigenvalues, p shell (Gamma8, Gamma7): %.1f, %.1f" % (eig_p[-1], eig_p[0]))
print("L.s eigenvalues, t2 shell (Gamma8, Gamma7): %.1f, %.1f" % (eig_t2[0], eig_t2[-1]))
print("Gaussian test overlaps sigma, pi: %.5f, %.5f" % (sigma, pi_))
print("t2-p sum, 4 tetrahedral neighbours: %.5f" % sum_tetra[0, 0])
print("largest |d-p sum|, 6 octahedral neighbours: %.5f" % np.abs(sum_octa).max())
for name, par in cases.items():
    w_d, E_up, first, from_e, from_lower = perturbation(*par)
    print("Case %s: eps_p, eps_t, eps_e, V = %.1f, %.1f, %.1f, %.1f eV" % (name, *par[:4]))
    print("  zeta_p, zeta_d = %.0f, %.0f meV" % (1e3 * par[4], 1e3 * par[5]))
    print("  d weight %.4f, critical weight %.4f" % (w_d, par[4] / (par[4] + par[5])))
    print("  upper level without spin-orbit %.4f eV" % E_up)
    print("  first-order Delta %.2f meV" % (1e3 * first))
    print("  second order: e level %.2f, lower mixed level %.2f meV"
          % (1e3 * from_e, 1e3 * from_lower))
    print("  Delta through second order %.2f meV" % (1e3 * (first + from_e + from_lower)))
    print("  Delta, full diagonalization %.2f meV" % (1e3 * full[name]))
    print("  Delta with d frozen in the core %.2f meV" % (1e3 * frozen[name]))
print("Case B with zeta_d = 0: Delta %.2f meV" % (1e3 * no_zeta_d))
print("Case B with V = 0: Delta %.2f meV" % (1e3 * no_mixing))
print("Case B with +l in place of -l, no e coupling: Delta %.2f meV" % (1e3 * wrong_sign))
print("Inversion threshold V: first order %.3f eV, full %.3f eV" % (V_star, V_full))
print("p-only constant fitted to case A: %.2f meV" % (1e3 * full["A"] / 1.5))
print("  it predicts for B %.2f meV, true value %.2f meV" % (1e3*full["A"], 1e3*full["B"]))
print("Wurtzite crystal-field splitting: %.0f meV" % (1e3 * delta_cr))
print("  Delta of B: Gamma9 %.2f, Gamma7 %.2f and %.2f meV" % tuple(1e3*e for e in wz_B))
print("  Delta of A: Gamma9 %.2f, Gamma7 %.2f and %.2f meV" % tuple(1e3*e for e in wz_A))
print("checks complete")
```

Output:

```
L.s eigenvalues, p shell (Gamma8, Gamma7): 0.5, -1.0
L.s eigenvalues, t2 shell (Gamma8, Gamma7): -0.5, 1.0
Gaussian test overlaps sigma, pi: -0.58027, 2.17762
t2-p sum, 4 tetrahedral neighbours: -4.12637
largest |d-p sum|, 6 octahedral neighbours: 0.00000
Case A: eps_p, eps_t, eps_e, V = 0.0, -5.0, -5.0, 2.0 eV
  zeta_p, zeta_d = 20, 100 meV
  d weight 0.1096, critical weight 0.1667
  upper level without spin-orbit 0.7016 eV
  first-order Delta 10.28 meV
  second order: e level 0.29, lower mixed level -0.16 meV
  Delta through second order 10.40 meV
  Delta, full diagonalization 10.39 meV
  Delta with d frozen in the core 30.00 meV
Case B: eps_p, eps_t, eps_e, V = 0.0, -5.0, -5.0, 3.5 eV
  zeta_p, zeta_d = 20, 100 meV
  d weight 0.2094, critical weight 0.1667
  upper level without spin-orbit 1.8012 eV
  first-order Delta -7.69 meV
  second order: e level 0.46, lower mixed level -0.21 meV
  Delta through second order -7.43 meV
  Delta, full diagonalization -7.44 meV
  Delta with d frozen in the core 30.00 meV
Case C: eps_p, eps_t, eps_e, V = 0.0, 1.0, 1.0, 1.0 eV
  zeta_p, zeta_d = 60, 100 meV
  d weight 0.7236, critical weight 0.3750
  upper level without spin-orbit 1.6180 eV
  first-order Delta -83.67 meV
  second order: e level 17.56, lower mixed level -1.72 meV
  Delta through second order -67.82 meV
  Delta, full diagonalization -67.76 meV
  Delta with d frozen in the core 90.00 meV
Case B with zeta_d = 0: Delta 23.71 meV
Case B with V = 0: Delta 30.00 meV
Case B with +l in place of -l, no e coupling: Delta 55.03 meV
Inversion threshold V: first order 2.795 eV, full 2.811 eV
p-only constant fitted to case A: 6.93 meV
  it predicts for B 10.39 meV, true value -7.44 meV
Wurtzite crystal-field splitting: 40 meV
  Delta of B: Gamma9 37.52, Gamma7 42.77 and -0.29 meV
  Delta of A: Gamma9 43.46, Gamma7 37.18 and -0.65 meV
checks complete
```
